Dear colleague,

An electron in a polar crystal lowers its energy by polarising the lattice around it, and the Feynman-Jensen formula bounds its ground-state energy E from above. Here are two derivations, followed by what each assumes. As an example I use a model oxide semiconductor for a transistor channel, treated as an unbounded continuum, with an assumed coupling α = 1.5 and an assumed longitudinal optical phonon energy ħω = 50 meV.

THE RESULT AND ITS CONVENTIONS

Energies are in units of ħω, times in 1/ω, masses in the band mass m, and lengths in √(ħ/(mω)). E is measured from the band edge, with the phonon zero-point energy removed. The Fröhlich Hamiltonian in a volume Ω is

H = p²/2 + Σₖ aₖ†aₖ + Σₖ (Vₖ aₖ exp(ik·r) + h.c.), |Vₖ|² = 2√2 πα/(Ωk²).

For any v ≥ w > 0 the claim is

E ≤ 3(v − w)²/(4v) − (αv/√π) ∫₀^∞ exp(−t) [w²t + (v² − w²)(1 − exp(−vt))/v]^(−1/2) dt.   (1)

The parameters describe a fictitious particle of mass M = v²/w² − 1, tied to the electron by a spring of constant κ = v² − w². Hence κ = Mw². I take v > w below; v = w follows by continuity.

In both derivations the k sum is cut off at a large wave number, and the cutoff is removed at the end. Time integrals run over an imaginary-time interval β, with β → ∞, and the memory kernels are written in their β → ∞ form.

FIRST DERIVATION: PATHS AND JENSEN'S INEQUALITY

The phonons are harmonic and coupled linearly, so they can be integrated out. Each electron path r(t) then has the weight exp(−S), with

S = ½∫|dr/dt|² dt − (α/√8) ∬ exp(−|t − s|)/|r(t) − r(s)| dt ds.

The Coulomb form comes from Σₖ|Vₖ|² exp(ik·r) = α/(√2 |r|).

For the trial model, let a particle at R, with mass M and spring κ, replace the phonons. Integrating out R, and dividing by the partition function of a free oscillator of frequency w, gives

S₀ = ½∫|dr/dt|² dt + (κw/8) ∬ |r(t) − r(s)|² exp(−w|t − s|) dt ds.

Write ⟨…⟩ for the average with the positive weight exp(−S₀). Then Z/Z₀ = ⟨exp(−(S − S₀))⟩, and Jensen's inequality gives Z/Z₀ ≥ exp(−⟨S − S₀⟩). With F = −(ln Z)/β this reads

F ≤ F₀ + ⟨S − S₀⟩/β.

As β → ∞, F tends to E. Three averages remain.

Step 1, the trial energy. For a path component of frequency u, S₀ is ½K(u) times the squared amplitude, where

K(u) = u² + κ − κ²/(Mu² + κ) = u²(u² + v²)/(u² + w²).

A free particle has K = u² and contributes no energy as β → ∞. Three directions therefore give

F₀ = (3/2π) ∫₀^∞ ln[(u² + v²)/(u² + w²)] du = 3(v − w)/2.

Step 2, the spread of the path. Along one axis, the displacement during a time t is Gaussian with variance

D(t) = (2/π) ∫₀^∞ (1 − cos ut)/K(u) du = [w²t + (v² − w²)(1 − exp(−vt))/v]/v².

The trial attraction thus has the average, per unit time,

(κw/4) ∫₀^∞ exp(−wt) 3D(t) dt = 3(v² − w²)/(4v).

It enters ⟨S − S₀⟩ with a minus sign, while the kinetic terms cancel.

Step 3, the phonon attraction. In three dimensions a Gaussian displacement of variance D per axis has ⟨1/|r|⟩ = √(2/(πD)). The two time orderings supply a factor 2, so the phonon term is

−(2α/√8) ∫₀^∞ exp(−t) √(2/(πD)) dt = −(α/√π) ∫₀^∞ exp(−t) D(t)^(−1/2) dt.

Taking 1/v² out of D produces the integral in (1). The other two terms combine as

3(v − w)/2 − 3(v² − w²)/(4v) = 3(v − w)²/(4v),

which completes the first derivation.

SECOND DERIVATION: A HAMILTONIAN AND ITS SLOPE

Now keep the fictitious particle as a real degree of freedom, and exchange it gradually for the phonons. For 0 ≤ λ < 1 let

H(λ) = p²/2 + P²/(2(1 − λ)M) + (1 − λ)κ|r − R|²/2 − 3w/2 + Σₖ aₖ†aₖ + √λ Σₖ (Vₖ aₖ exp(ik·r) + h.c.).

Let E(λ) be the bottom of its spectrum. At λ = 1 the fictitious particle is absent, and E(1) is the polaron energy E.

Step 1, concavity. Eliminate all oscillators from the partition function. The phonon exponent is quadratic in the coupling, hence proportional to λ. The spring exponent is proportional to κ at fixed w, hence to 1 − λ. Because the free-electron weight is nonnegative, Hölder's inequality gives Z(λ) ≤ Z(1)^λ Z(0)^(1−λ). As β → ∞ this becomes E(λ) ≥ λE(1) + (1 − λ)E(0), or

E(1) ≤ E(0) + [E(λ) − E(0)]/λ for 0 < λ < 1.

Let E*(λ) be the lowest energy at zero total momentum. It is no lower than E(λ) and equals it at λ = 0. Replacing E(λ) by E*(λ) and letting λ → 0 yields E(1) ≤ E(0) + E*′(0). What remains is perturbation theory.

Step 2, the spring part. The relative motion has reduced mass M/(1 + M) and frequency w√(1 + M) = v. After subtraction of 3w/2, E(0) = (3w/2)(√(1 + M) − 1) = 3(v − w)/2. Replacing M by (1 − λ)M at fixed w contributes the slope

−M dE(0)/dM = −3wM/(4√(1 + M)) = −3(v² − w²)/(4v).

Step 3, the phonon part. The coupling carries √λ, so second-order perturbation theory gives a term linear in λ. Emitting a phonon k gives the pair a recoil energy k²/(2(1 + M)) = k²w²/(2v²) and can excite n quanta v of relative motion. The electron sits at the centre of mass plus q(r − R), with q = M/(1 + M) = 1 − w²/v². The excitation probabilities are therefore those of a momentum kick qk to an oscillator of mass q and frequency v: Pₙ = exp(−s)sⁿ/n!, with s = qk²/(2v). The slope is

−Σₖ |Vₖ|² Σₙ Pₙ/(1 + k²w²/(2v²) + nv).

Write each denominator as an integral over exp(−t × denominator). The sum over n then gives exp(−s(1 − exp(−vt))), and together with the recoil factor this is exp(−k²D(t)/2), with the same D(t) as before. The k sum is now Gaussian:

Σₖ |Vₖ|² exp(−k²D/2) = (√2 α/π) ∫₀^∞ exp(−k²D/2) dk = α/√(πD).

The phonon slope is −(α/√π) ∫₀^∞ exp(−t) D(t)^(−1/2) dt. Adding E(0) and the two slopes reproduces (1).

NUMBERS FOR THE MODEL CHANNEL

For v = w the integral is elementary, and (1) gives E ≤ −α, or −75.0 meV. Now take assumed trial values v = 3.3 and w = 3, for which M = 0.210 and κ = 1.89. The bound becomes E ≤ −1.529, or −76.44 meV, which is lower and therefore tighter. Every allowed pair gives a valid bound, so minimising over v and w cannot give a weaker one.

WHAT EACH ROUTE ASSUMES

Both routes assume an isotropic parabolic band, one phonon branch of constant frequency, linear coupling, and a single electron in an unbounded continuum. Both also need the free-electron path weight to be nonnegative.

The first route assumes in addition that the trial action is quadratic, which makes every average Gaussian. It uses no excited states and no expansion in α.

The second route assumes that, at zero total momentum, the electron and its fictitious partner have a discrete lowest level. They do, because their relative motion is harmonic, and every one-phonon state lies at least one phonon energy higher. Perturbation theory is used for the slope at λ = 0, where the phonon coupling vanishes, so α itself need not be small. Concavity turns that slope into an upper bound at λ = 1; perturbation theory by itself would supply the slope without the inequality.